# Flexoelectric imprint voltage of a 50 nm ferroelectric film: test program

```python
"""Flexoelectric imprint of a ferroelectric film.

Result under test: with free-energy density -f*P*du/dz, the hysteresis loop
is centred at V = -f*(u(h)-u(0)); for a uniform gradient G this is -f*G*h.
f: effective flexocoupling coefficient (V), u: strain, h: thickness,
P: polarization, D: displacement, E: electric field, all along z.
Landau law: E + f*du/dz = alpha*P + beta*P**3, D = eps_b*E + P.
The coercive voltages are found as turning points of the computed V(D).
SI units are used internally. Material parameters are rough round values.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, epsilon_0, hbar, m_e, pi
from scipy.optimize import minimize_scalar

f = 5.0
gradient = 1.0e6
h = 50e-9
Ps = 0.30
chi = 200.0
eps_b = 10.0 * epsilon_0
alpha = -1.0 / (2.0 * chi * epsilon_0)
beta = -alpha / Ps**2
electro = 1.0e10          # change of alpha per unit strain, V m/C
eps_passive = 50.0 * epsilon_0
d_passive = 1e-9
decay = 10e-9


def coercive_voltages(strain, thickness=h, coupling=f, a0=alpha,
                      grading=0.0, passive=0.0, cells=200):
    """Return upward and downward switching voltages of the layered film."""
    edges = np.linspace(0.0, thickness, cells + 1)
    u_edges = strain(edges)
    force = coupling * np.diff(u_edges) / np.diff(edges)
    u_mid = 0.5 * (u_edges[1:] + u_edges[:-1])
    a_local = a0 + grading * (u_mid - u_mid.mean())

    def voltage(D):
        P = np.full(cells, float(D))
        for _ in range(8):
            residual = (a_local + 1/eps_b)*P + beta*P**3 - D/eps_b - force
            P = P - residual / (a_local + 1/eps_b + 3*beta*P**2)
        field = (D - P) / eps_b
        return field.mean() * thickness + D * passive / eps_passive

    options = {"xatol": 1e-10}
    up = minimize_scalar(lambda D: -voltage(D), bounds=(-Ps, 0.0),
                         method="bounded", options=options)
    down = minimize_scalar(voltage, bounds=(0.0, Ps),
                           method="bounded", options=options)
    return -up.fun, down.fun


def centre(pair):
    return 0.5 * (pair[0] + pair[1])


def half_width(pair):
    return 0.5 * (pair[0] - pair[1])


def linear(z):
    return gradient * z


def relaxing(z):
    return gradient * decay * (1.0 - np.exp(-z / decay))


# Uniform gradient: position and width of the loop
E_flexo = f * gradient
V_flexo = E_flexo * h
Ec = 2.0 * abs(alpha) * Ps / (3.0 * np.sqrt(3.0))
main = coercive_voltages(linear)
assert abs(centre(main) + V_flexo) < 1e-7
assert abs(half_width(main) - Ec * h) < 1e-7
reverse = coercive_voltages(lambda z: -gradient * z)
assert abs(centre(reverse) - V_flexo) < 1e-7

# Same strain difference in a film twice as thick
thick = coercive_voltages(lambda z: gradient * z / 2, thickness=2 * h)
assert abs(centre(thick) + V_flexo) < 1e-7

# Electrostrictive grading: no imprint alone, no change for uniform gradient
no_flexo = coercive_voltages(relaxing, coupling=0.0, grading=electro)
assert abs(centre(no_flexo)) < 1e-7
graded = coercive_voltages(linear, grading=electro)
assert abs(centre(graded) + V_flexo) < 1e-7

# Strain relaxing away from one face, without and with grading
V_relax = f * gradient * decay * (1.0 - np.exp(-h / decay))
relax = coercive_voltages(relaxing)
assert abs(centre(relax) + V_relax) < 1e-3 * V_relax
relax_graded = coercive_voltages(relaxing, grading=electro)
mean_exp = decay / h * (1.0 - np.exp(-h / decay))
mean_exp2 = decay / (2*h) * (1.0 - np.exp(-2*h / decay))
covariance = -electro * gradient**2 * decay * (mean_exp2 - mean_exp**2)
correction = h * eps_b * f * covariance
computed_correction = centre(relax_graded) + V_relax
# The formula omits terms of relative order 2*eps_b*|alpha|, about 5 percent.
assert abs(computed_correction / correction - 1.0) < 0.10
fine = coercive_voltages(relaxing, grading=electro, cells=400)
mesh_shift = abs(centre(fine) - centre(relax_graded))
assert mesh_shift < 1e-5

# Passive dielectric layer in series
passive = coercive_voltages(linear, passive=d_passive)
passive_factor = 1.0 + eps_b * d_passive / (eps_passive * h)
assert abs(centre(passive) + V_flexo * passive_factor) < 1e-7
assert half_width(passive) < half_width(main)

# Higher temperature of use, Curie-Weiss slope with a rough Curie constant
curie_constant = 1.5e5
T_low, T_high = 300.0, 360.0
alpha_hot = alpha + (T_high - T_low) / (epsilon_0 * curie_constant)
hot = coercive_voltages(linear, a0=alpha_hot)
assert abs(centre(hot) + V_flexo) < 1e-7
assert half_width(hot) < half_width(main)

# Two energy forms: same bulk equation, different total bias for uniform P
z, fs, P0, g, L = sp.symbols("z f P0 g L", positive=True)
P_z, u_z = sp.Function("P")(z), sp.Function("u")(z)
simple = -fs * P_z * u_z.diff(z)
symmetric = -fs / 2 * (P_z * u_z.diff(z) - u_z * P_z.diff(z))


def variation(density):
    return sp.diff(density, P_z) - sp.diff(sp.diff(density, P_z.diff(z)), z)


def total_for_uniform_P(density):
    uniform = density.subs(u_z, g * z).subs(P_z, P0).doit()
    return sp.integrate(uniform, (z, 0, L))


assert sp.simplify(variation(simple) - variation(symmetric)) == 0
bias_ratio = sp.simplify(total_for_uniform_P(symmetric)
                         / total_for_uniform_P(simple))
assert bias_ratio == sp.Rational(1, 2)

# Size of scales and neglected effects
# max_field is a thickness average for the film without grading. With graded
# alpha and uniform G, the local field near one face reaches about 1.2 MV/cm
# just after switching, above the rough breakdown field used here.
lattice = 0.4e-9
f_scale = e / (4 * pi * epsilon_0 * lattice)
strain_difference = gradient * h
modulus = 170e9
face_stress = modulus * strain_difference / 2
work_mismatch = 0.2
trapped_charge = V_flexo * eps_passive / d_passive
max_field = max(abs(v) for v in main) / h
breakdown = 1e8
barrier = 1.0
tunnel_exponent = (4 * np.sqrt(2 * m_e) * (barrier * e)**1.5
                   / (3 * e * hbar * max_field))
assert max_field < breakdown
assert tunnel_exponent > 50

MVcm = 1e8
print("INPUTS (rough round values)")
print(f"flexocoupling coefficient: {f:.1f} V")
print(f"strain gradient: {gradient:.1e} 1/m")
print(f"film thickness: {h*1e9:.0f} nm")
print(f"spontaneous polarization: {Ps*100:.0f} uC/cm2")
print(f"lattice susceptibility at Ps: {chi:.0f}")
print(f"background relative permittivity: {eps_b/epsilon_0:.0f}")
print(f"Landau alpha: {alpha:.3e} V m/C")
print(f"Landau beta: {beta:.3e} V m5/C3")
print("MAIN RESULT")
print(f"lattice spacing for scale of f: {lattice*1e9:.1f} nm")
print(f"scale e/(4 pi eps0 a): {f_scale:.2f} V")
print(f"flexoelectric field: {E_flexo/MVcm:.3f} MV/cm")
print(f"the same field: {E_flexo/1e6:.2f} MV/m")
print(f"formula imprint magnitude: {V_flexo:.4f} V")
print(f"computed loop centre: {centre(main):.4f} V")
print(f"upward switching voltage: {main[0]:.3f} V")
print(f"downward switching voltage: {main[1]:.3f} V")
print(f"model coercive field: {Ec/MVcm:.3f} MV/cm")
print(f"model coercive voltage: {half_width(main):.3f} V")
print(f"imprint / coercive voltage: {V_flexo/half_width(main):.3f}")
print(f"strain difference of faces: {strain_difference*100:.1f} %")
print(f"equivalent bending radius: {1e6/gradient:.1f} um")
print(f"imprint for f = 1 V: {1.0*gradient*h:.3f} V")
print(f"imprint for f = 10 V: {10.0*gradient*h:.3f} V")
print(f"centre, 100 nm, same strain difference: {centre(thick):.4f} V")
print("RELAXING STRAIN, same peak gradient")
print(f"decay length: {decay*1e9:.0f} nm")
print(f"strain difference: {relaxing(h)*100:.3f} %")
print(f"formula imprint magnitude: {V_relax:.5f} V")
print(f"computed centre, no grading: {centre(relax):.5f} V")
print(f"computed centre, graded alpha: {centre(relax_graded):.5f} V")
print(f"grading correction, formula: {correction*1e3:.4f} mV")
print(f"grading correction, computed: {computed_correction*1e3:.4f} mV")
print(f"mesh shift, 200 to 400 cells: {mesh_shift*1e3:.5f} mV")
print("NEGLECTED EFFECTS")
print(f"alpha change per unit strain: {electro:.1e} V m/C")
print(f"alpha change at faces: {electro*strain_difference/2:.2e} V m/C")
print(f"centre, graded alpha, uniform G: {centre(graded):.4f} V")
print(f"coercive voltage, graded alpha: {half_width(graded):.3f} V")
print(f"centre, graded alpha, f = 0: {abs(centre(no_flexo)):.4f} V")
print(f"passive layer: {d_passive*1e9:.0f} nm, "
      f"permittivity {eps_passive/epsilon_0:.0f}")
print(f"centre with passive layer: {centre(passive):.4f} V")
print(f"coercive voltage, passive layer: {half_width(passive):.3f} V")
print(f"trapped charge for equal shift: {trapped_charge*100:.1f} uC/cm2")
print(f"surface-term bias ratio: {float(bias_ratio):.2f}")
print(f"imprint with that ratio: {float(bias_ratio)*V_flexo:.3f} V")
print(f"rough biaxial modulus: {modulus/1e9:.0f} GPa")
print(f"elastic stress at faces: {face_stress/1e9:.2f} GPa")
print(f"rough work-function mismatch: {work_mismatch:.1f} eV")
print(f"mismatch voltage / imprint: {work_mismatch/V_flexo:.2f}")
print(f"largest mean field, no grading: {max_field/MVcm:.3f} MV/cm")
print(f"rough breakdown field: {breakdown/MVcm:.1f} MV/cm")
print(f"tunnel exponent, {barrier:.0f} eV barrier: {tunnel_exponent:.0f}")
print(f"rough Curie constant: {curie_constant:.1e} K")
print(f"coercive voltage at {T_high:.0f} K: {half_width(hot):.3f} V")
print(f"loop centre at {T_high:.0f} K: {centre(hot):.4f} V")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough round values)
flexocoupling coefficient: 5.0 V
strain gradient: 1.0e+06 1/m
film thickness: 50 nm
spontaneous polarization: 30 uC/cm2
lattice susceptibility at Ps: 200
background relative permittivity: 10
Landau alpha: -2.824e+08 V m/C
Landau beta: 3.137e+09 V m5/C3
MAIN RESULT
lattice spacing for scale of f: 0.4 nm
scale e/(4 pi eps0 a): 3.60 V
flexoelectric field: 0.050 MV/cm
the same field: 5.00 MV/m
formula imprint magnitude: 0.2500 V
computed loop centre: -0.2500 V
upward switching voltage: 1.380 V
downward switching voltage: -1.880 V
model coercive field: 0.326 MV/cm
model coercive voltage: 1.630 V
imprint / coercive voltage: 0.153
strain difference of faces: 5.0 %
equivalent bending radius: 1.0 um
imprint for f = 1 V: 0.050 V
imprint for f = 10 V: 0.500 V
centre, 100 nm, same strain difference: -0.2500 V
RELAXING STRAIN, same peak gradient
decay length: 10 nm
strain difference: 0.993 %
formula imprint magnitude: 0.04966 V
computed centre, no grading: -0.04966 V
computed centre, graded alpha: -0.04979 V
grading correction, formula: -0.1340 mV
grading correction, computed: -0.1277 mV
mesh shift, 200 to 400 cells: 0.00000 mV
NEGLECTED EFFECTS
alpha change per unit strain: 1.0e+10 V m/C
alpha change at faces: 2.50e+08 V m/C
centre, graded alpha, uniform G: -0.2500 V
coercive voltage, graded alpha: 1.646 V
centre, graded alpha, f = 0: 0.0000 V
passive layer: 1 nm, permittivity 50
centre with passive layer: -0.2510 V
coercive voltage, passive layer: 1.261 V
trapped charge for equal shift: 11.1 uC/cm2
surface-term bias ratio: 0.50
imprint with that ratio: 0.125 V
rough biaxial modulus: 170 GPa
elastic stress at faces: 4.25 GPa
rough work-function mismatch: 0.2 eV
mismatch voltage / imprint: 0.80
largest mean field, no grading: 0.376 MV/cm
rough breakdown field: 1.0 MV/cm
tunnel exponent, 1 eV barrier: 182
rough Curie constant: 1.5e+05 K
coercive voltage at 360 K: 1.255 V
loop centre at 360 K: -0.2500 V
all tests passed
```
